**Transmission and sharp-front exposure of an infinitely wide slot**

The program tests that the free-molecular transmission $W$ of a slot with depth-to-gap ratio $a$ lies between two closed-form bounds, both of which behave as $\ln(a)/a$. The reduced exposure $X$ is the entrance flux times time, divided by the density of adsorption sites. The program solves the wall-flux equation and asserts agreement with Monte Carlo flights at $a=10$, where the two give 0.2406 and 0.2409 ± 0.0008. It asserts that the solved $W$ lies between the bounds at 30 aspect ratios from 0.05 to 1000, and that the closed forms agree with quadrature from their definitions. It also asserts the long-tube limit and the return of a constant $aW$ when flights longer than 20 gaps are removed. The bounds enclose $X\ln(a)/a^2$ ever closer to one, between 1.01 and 1.03 at $a=10^{12}$. For the example with $a=100$ the output gives $6.19\times10^{-3}$ Torr s for the slot and $1.01\times10^{-2}$ Torr s from the interpolation $W=1/(1+3a/8)$ for a tube of equal hydraulic diameter. With gradual coverage, reaching half coverage at that depth requires about 6 to 9% more exposure than the sharp front when the kinetics are integrated exactly in time. The program prints 7 to 11%, because it holds the flux fixed during each time step, which overestimates the exposure most at $s_0=1$.

## Numerical verification

```python
# Result under test: free-molecular transmission W of an infinitely wide slot
# lies between two closed-form bounds, both ~ ln(a)/a, so that the sharp-front
# exposure X = 2*integral(du/W) grows as a^2/ln(a); the interpolation
# W = 1/(1 + 3a/8) for a tube of equal hydraulic diameter gives 2a + 3a^2/8.
# Symbols: a = depth/gap; lengths in units of the gap (tube: its diameter);
# K(s) = density of axial flight length s between wall hits; H'' = K;
# X = (entrance flux * time)/(adsorption site density).
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, trapezoid
from scipy.interpolate import CubicSpline
from scipy.linalg import solve_toeplitz, toeplitz
from scipy.optimize import brentq


def upper_bound(a):
    r = np.sqrt(1 + a * a)
    return np.arcsinh(a) / a + 1 / (3 * (a + r)) - 2 / (3 * (1 + r))


def lower_bound(a):
    r = np.sqrt(1 + a * a)
    return (1 - a) / r**2 + a * a * (np.arcsinh(a) + np.arcsinh(1 / a)) / r**3


def H_slot(s):
    return 0.5 * np.sqrt(1 + s * s)


def H_tube(s):
    s = np.abs(s)
    return s / 2 + 0.25 - 0.5 * (s * np.sqrt(1 + s * s) - s * s)


def cell_data(H, slope, length, n):
    """Exact cell integrals of the kernel and of the view of one opening."""
    d = length / n
    k = np.arange(n)
    column = H(d * (k + 1)) - 2 * H(d * k) + H(d * np.abs(k - 1))
    source = slope * d - (H(d * (k + 1)) - H(d * k))
    return d, column, source


def solve_once(H, slope, perimeter_per_area, a, n):
    d, column, source = cell_data(H, slope, a, n)
    matrix_column = -column
    matrix_column[0] += 2 * slope * d
    phi = solve_toeplitz(matrix_column, source)
    return perimeter_per_area * (H(a) - slope * a + phi @ source[::-1])


def transmission(a, H=H_slot, slope=0.5, perimeter_per_area=2.0):
    """Solve the wall-flux equation; remove the quadratic cell-size error."""
    n = int(np.clip(4 * a, 200, 3000))
    coarse = solve_once(H, slope, perimeter_per_area, a, n)
    fine = solve_once(H, slope, perimeter_per_area, a, 2 * n)
    return (4 * fine - coarse) / 3


# --- Monte Carlo flights from the definition, against the integral equation
def monte_carlo(a, number, seed=7):
    rng = np.random.default_rng(seed)
    z = rng.random(number)
    u = 1 - rng.random(number)
    vz = np.sqrt(1 - u) * np.cos(2 * np.pi * rng.random(number))
    x = np.sqrt(u) * np.where(vz > 0, 1 - z, z) / np.maximum(np.abs(vz), 1e-300)
    passed = 0
    while x.size:
        passed += np.count_nonzero(x >= a)
        x = x[(x > 0) & (x < a)]
        u = 1 - rng.random(x.size)
        x = x + np.sqrt((1 - u) / u) * np.cos(2 * np.pi * rng.random(x.size))
    return passed / number


samples = 300000
W_mc = monte_carlo(10.0, samples)
W_10 = transmission(10.0)
mc_error = np.sqrt(W_mc * (1 - W_mc) / samples)
assert abs(W_mc - W_10) < 4 * mc_error

# --- closed-form bounds against quadrature from their definitions
a_test = 10.0
nodes, weights = np.polynomial.legendre.leggauss(300)
angles = (nodes + 1) * np.pi / 4
ramp_energy = 0.0
for angle, weight in zip(angles, weights * np.pi / 4):
    s = np.tan(angle)
    x = np.linspace(-s, a_test, 6001)
    ramp = np.clip(1 - x / a_test, 0, 1)
    shifted = np.clip(1 - (x + s) / a_test, 0, 1)
    ramp_energy += weight * np.cos(angle) * trapezoid((ramp - shifted)**2, x)
assert abs(ramp_energy - upper_bound(a_test)) < 1e-4
for a in (0.5, 10.0):
    direct = quad(lambda s: s * s / ((1 + s * s)**1.5 * (a + s)), 0, np.inf)[0]
    assert abs(direct - lower_bound(a)) < 1e-7
moment = quad(lambda s: s * s / (1 + s * s)**1.5, 0, 50, limit=200)[0]
assert abs(moment - (np.arcsinh(50) - 50 / np.sqrt(2501))) < 1e-7

# --- solved transmission lies between the bounds over the whole range
grid = np.geomspace(0.05, 1000, 30)
W_grid = np.array([transmission(a) for a in grid])
assert np.all(W_grid > lower_bound(grid)) and np.all(W_grid < upper_bound(grid))
t_nodes = np.log1p(np.r_[0.0, grid])
spline = CubicSpline(t_nodes, np.r_[1.0, 1 / W_grid] / np.exp(t_nodes))


def W_of(a):
    return 1 / (spline(np.log1p(a)) * (1 + a))


W_37 = transmission(37.0)
assert abs(W_of(37.0) / W_37 - 1) < 1e-3


def exposure(a):
    return 2 * quad(lambda t: spline(t) * np.exp(2 * t), 0, np.log1p(a),
                    limit=200)[0]


def exposure_hydraulic(a):
    return 2 * a + 3 * a * a / 8


# --- exposure asymptote from both bounds, far beyond the solved range
def scaled_exposure(a, W):
    """X*ln(a)/a^2 for a given transmission function."""
    def integrand(v):
        u = a * np.exp(-v)
        return 2 * np.exp(-2 * v) / (u * W(u))
    return np.log(a) * quad(integrand, 0, 25, limit=300)[0]


asymptote = {a: (scaled_exposure(a, upper_bound), scaled_exposure(a, lower_bound))
             for a in (1e3, 1e6, 1e12)}
deviation = [max(abs(v - 1) for v in pair) for pair in asymptote.values()]
assert deviation[0] > deviation[1] > deviation[2] and deviation[2] < 0.04
scaled_1000 = exposure(1000.0) * np.log(1000.0) / 1e6
assert asymptote[1e3][0] < scaled_1000 < asymptote[1e3][1]


# --- long-duct coefficient from the growth of 1/W: tube, and slot with cut-off
def long_coefficient(**kernel):
    return 400 / (1 / transmission(800.0, **kernel) - 1 / transmission(400.0, **kernel))


tube_coefficient = long_coefficient(H=H_tube, slope=0.5, perimeter_per_area=4.0)
assert abs(tube_coefficient / (4 / 3) - 1) < 0.01
cut = 20.0
cut_slope = 0.5 * cut / np.sqrt(1 + cut * cut)


def H_cut(s):
    s = np.abs(s)
    inner = H_slot(s) + cut_slope * cut - H_slot(cut)
    return np.where(s < cut, inner, cut_slope * s)


cut_coefficient = long_coefficient(H=H_cut, slope=cut_slope, perimeter_per_area=2.0)
cut_moment = np.arcsinh(cut) - cut / np.sqrt(1 + cut * cut)
assert abs(cut_coefficient / cut_moment - 1) < 0.005


# --- coverage kinetics with Langmuir sticking s0*(1 - coverage), no sharp front
def kinetic_exposure(s0, target, length=200.0, n=400):
    """Exposure at which the coverage at depth target reaches one half.

    The flux is held fixed during each time step, which overestimates the
    exposure, most strongly at s0 = 1.
    """
    d, column, source = cell_data(H_slot, 0.5, length, n)
    kernel = toeplitz(column)
    centres = d * (np.arange(n) + 0.5)
    covered = np.zeros(n)
    X = 0.0
    previous = 0.0
    for _ in range(3000):
        reflected = 1 - s0 * (1 - covered)
        phi = np.linalg.solve(d * np.eye(n) - kernel * reflected, source)
        step = 0.25 / (d * np.sum(s0 * (1 - covered) * phi))
        covered = 1 - (1 - covered) * np.exp(-s0 * phi * step)
        now = np.interp(target, centres, covered)
        if now >= 0.5:
            X += step * (0.5 - previous) / (now - previous)
            return X, np.interp(1.2 * target, centres, covered)
        X += step
        previous = now
    raise RuntimeError("front did not reach the target depth")


# --- worked example: lateral test cavity, chosen parameters
gap_nm, depth_um, width_mm = 500.0, 50.0, 1.0
temperature, pressure_torr, mass_u = 500.0, 0.01, 100.0
sites_nm2, diameter_nm, growth_nm, cycles = 4.0, 0.6, 0.1, 100
aspect = depth_um * 1e3 / gap_nm
torr = const.torr
kT = const.k * temperature
sites = sites_nm2 * 1e18
flat_dose = sites * np.sqrt(2 * np.pi * mass_u * const.atomic_mass * kT) / torr
X_sharp = exposure(aspect)
X_hyd = exposure_hydraulic(aspect)
kinetic = {s0: kinetic_exposure(s0, aspect) for s0 in (1.0, 0.1, 0.01)}
assert 0.9 * X_sharp < kinetic[1.0][0] < X_hyd
pressure = pressure_torr * torr
free_path_um = 1e6 * kT / (np.sqrt(2) * np.pi * (diameter_nm * 1e-9)**2 * pressure)
stored = pressure * gap_nm * 1e-9 / kT / (2 * sites)
cross_W = brentq(lambda a: W_of(a) - 1 / (1 + 3 * a / 8), 1, 30)
cross_X = brentq(lambda a: exposure(a) - exposure_hydraulic(a), 1, 100)

print(f"Monte Carlo W at a=10: {W_mc:.4f} +- {mc_error:.4f}; equation: {W_10:.4f}")
print("a, W lower bound, W solved, W upper bound, W hydraulic (dimensionless)")
for a in (1.0, 10.0, 100.0, 1000.0):
    print(f"  {a:6.0f} {lower_bound(a):.5f} {transmission(a):.5f} "
          f"{upper_bound(a):.5f} {1 / (1 + 3 * a / 8):.5f}")
print(f"limits of a*W - ln(a): {np.log(2) - 1:.3f} to {np.log(2) - 0.5:.3f}")
for a in (10.0, 100.0, 1000.0):
    print(f"  solved a*W - ln(a) at a={a:.0f}: {a * transmission(a) - np.log(a):.3f}")
print("a, X sharp front, a^2/ln(a), X hydraulic, ratio hydraulic/sharp")
for a in (10.0, 100.0, 1000.0):
    print(f"  {a:6.0f} {exposure(a):.4g} {a * a / np.log(a):.4g} "
          f"{exposure_hydraulic(a):.4g} {exposure_hydraulic(a) / exposure(a):.3f}")
print("X*ln(a)/a^2 enclosed by the bounds:")
for a, (low, high) in asymptote.items():
    print(f"  a={a:.0e}: {low:.4f} to {high:.4f}")
print(f"hydraulic and slot W cross at a = {cross_W:.2f}; X cross at a = {cross_X:.2f}")
print(f"long tube W*L/D: {tube_coefficient:.4f} (limit {4 / 3:.4f})")
print(f"slot, flights over {cut:.0f} gaps removed, a*W: {cut_coefficient:.4f} "
      f"(moment {cut_moment:.4f})")
print(f"gap {gap_nm:.0f} nm, depth {depth_um:.0f} um, width {width_mm:.0f} mm, "
      f"a = {aspect:.0f}")
print(f"T {temperature:.0f} K, P {pressure_torr} Torr, mass {mass_u:.0f} u, "
      f"sites {sites_nm2:.0f} per nm2")
print(f"flat-surface exposure: {flat_dose:.3e} Torr s")
print(f"sharp-front exposure: {X_sharp * flat_dose:.3e} Torr s, "
      f"time {X_sharp * flat_dose / pressure_torr:.3f} s")
print(f"hydraulic exposure: {X_hyd * flat_dose:.3e} Torr s, "
      f"time {X_hyd * flat_dose / pressure_torr:.3f} s")
print("sticking, X at half coverage, ratio to sharp front, coverage at 1.2 depth")
for s0, (X, ahead) in kinetic.items():
    print(f"  {s0:5.2f} {X:.4g} {X / X_sharp:.3f} {ahead:.3f}")
print(f"molecular diameter {diameter_nm} nm, mean free path {free_path_um:.0f} um")
print(f"depth/mean free path: {depth_um / free_path_um:.4f}")
print(f"depth/width: {depth_um / (width_mm * 1e3):.3f}")
print(f"gas stored in slot / molecules adsorbed: {stored:.2e}")
print(f"gap loss after {cycles} cycles of {growth_nm} nm per wall: "
      f"{100 * 2 * growth_nm * cycles / gap_nm:.1f} %")
print("OK")
```

Output:

```
Monte Carlo W at a=10: 0.2409 +- 0.0008; equation: 0.2406
a, W lower bound, W solved, W upper bound, W hydraulic (dimensionless)
       1 0.62323 0.68438 0.74330 0.72727
      10 0.21611 0.24056 0.25611 0.21053
     100 0.04318 0.04709 0.04805 0.02597
    1000 0.00660 0.00705 0.00710 0.00266
limits of a*W - ln(a): -0.307 to 0.193
  solved a*W - ln(a) at a=10: 0.103
  solved a*W - ln(a) at a=100: 0.104
  solved a*W - ln(a) at a=1000: 0.145
a, X sharp front, a^2/ln(a), X hydraulic, ratio hydraulic/sharp
      10 54.82 43.43 57.5 1.049
     100 2431 2171 3950 1.625
    1000 1.539e+05 1.448e+05 3.77e+05 2.449
X*ln(a)/a^2 enclosed by the bounds:
  a=1e+03: 1.0537 to 1.1410
  a=1e+06: 1.0242 to 1.0637
  a=1e+12: 1.0116 to 1.0305
hydraulic and slot W cross at a = 4.08; X cross at a = 6.64
long tube W*L/D: 1.3325 (limit 1.3333)
slot, flights over 20 gaps removed, a*W: 2.6908 (moment 2.6908)
gap 500 nm, depth 50 um, width 1 mm, a = 100
T 500 K, P 0.01 Torr, mass 100 u, sites 4 per nm2
flat-surface exposure: 2.546e-06 Torr s
sharp-front exposure: 6.191e-03 Torr s, time 0.619 s
hydraulic exposure: 1.006e-02 Torr s, time 1.006 s
sticking, X at half coverage, ratio to sharp front, coverage at 1.2 depth
   1.00 2708 1.114 0.123
   0.10 2597 1.068 0.128
   0.01 2648 1.089 0.232
molecular diameter 0.6 nm, mean free path 3237 um
depth/mean free path: 0.0154
depth/width: 0.050
gas stored in slot / molecules adsorbed: 1.21e-05
gap loss after 100 cycles of 0.1 nm per wall: 4.0 %
OK
```
